# Knudsen diffusivity of water vapour in a 2 nm pore: a program that tests the result

```python
# Result under test: Knudsen diffusivity of a dilute vapour in a long straight
# round pore with diffuse walls,  D_K = d * vbar / 3,  vbar = sqrt(8 k T/(pi m)).
# d: pore diameter, m: molecular mass, T: temperature, k: Boltzmann constant.
# Also tested: slowing by wall dwell time, partly specular walls, pore ends,
# the relative speed of colliding gases, and the capillary filling pressure.
# Simulations use reduced units: d = 1 and sqrt(k T/m) = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
k = const.k
torr = const.torr

# ---------- inputs (rough typical values for a porous low-k film) ----------
d = 2e-9                   # pore diameter, m
T = 300.0                  # temperature, K
molar_mass = 18.015        # water, g/mol
m = molar_mass * 1e-3 / const.N_A
film = 100e-9              # pore length = film thickness, m
p_vapour = 5 * torr        # water vapour pressure, Pa
p_sat = 27 * torr          # rough saturation pressure of water at 300 K, Pa
size = 0.28e-9             # rough diameter of a water molecule, m
tau0 = 1e-13               # rough attempt time for desorption, s
gamma = 0.072              # rough surface tension of water, N/m
v_liquid = 0.030e-27       # rough volume per molecule in liquid water, m^3
sigma_ww = 0.46e-9         # rough collision diameter water-water, m
sigma_wa = 0.37e-9         # rough collision diameter water-air, m
molar_mass_air = 29.0      # g/mol
T_bake = 623.0             # K


def mean_speed(temp):
    return np.sqrt(8 * k * temp / (np.pi * m))


def knudsen(diameter, temp):
    return diameter * mean_speed(temp) / 3


vbar = mean_speed(T)
D = knudsen(d, T)
t_flight = d / vbar

# ---------- test: mean speed from the Maxwell distribution ----------
v_th = np.sqrt(k * T / m)
weight = quad(lambda u: u**2 * np.exp(-u**2 / 2), 0, 12)[0]
moment = quad(lambda u: u**3 * np.exp(-u**2 / 2), 0, 12)[0]
vbar_numeric = v_th * moment / weight
assert abs(vbar_numeric / vbar - 1) < 1e-8

# ---------- test: ray integral over the pore cross-section ----------
R = 0.5
n_grid = 150
mid = (np.arange(n_grid) + 0.5) / n_grid
rho = (R * mid)[:, None, None]
phi = (2 * np.pi * mid)[None, :, None]
theta = (np.pi * mid)[None, None, :]
in_plane = -rho * np.cos(phi) + np.sqrt(R**2 - (rho * np.sin(phi))**2)
ray = in_plane / np.sin(theta)
integrand = ray * np.cos(theta)**2 * np.sin(theta) * 2 * rho / R**2
cell = (R / n_grid) * (2 * np.pi / n_grid) * (np.pi / n_grid)
ratio_rays = integrand.sum() * cell / (4 * np.pi)
assert abs(ratio_rays - 1 / 3) < 2e-3


# ---------- single flights between wall hits, cosine-law emission ----------
def wall_flights(n):
    u = rng.random(n)
    angle = 2 * np.pi * rng.random(n)
    side = np.sqrt(1 - u)
    tangential = side * np.cos(angle)
    path = np.sqrt(u) / (u + tangential**2)
    return path, path * side * np.sin(angle)


vbar_red = np.sqrt(8 / np.pi)
path, axial = wall_flights(2_000_000)
speed = np.sqrt(2 * rng.standard_gamma(2.0, path.size))
mean_path = path.mean()
mean_time = (path / speed).mean() * vbar_red
mean_step2 = (axial**2).mean()
assert abs(mean_path - 1) < 0.01
assert abs(mean_time - 1) < 0.01
# the squared step has a heavy tail, hence the wider statistical tolerance
assert abs(mean_step2 - 2 / 3) < 0.04


# ---------- three-dimensional tracer: D from mean squared displacement ------
def tracer(diffuse_fraction, dwell, n=80000):
    """Return D/(d*vbar); dwell is in units of the mean flight time."""
    unit = 1 / vbar_red
    t1 = 100 * unit * (1 + dwell)
    t2 = 2 * t1
    x = np.full(n, R)
    y = np.zeros(n)
    t = np.zeros(n)
    z1 = np.zeros(n)
    z2 = np.zeros(n)

    def emit(x, y):
        v = np.sqrt(2 * rng.standard_gamma(2.0, n))
        u = rng.random(n)
        angle = 2 * np.pi * rng.random(n)
        vn = v * np.sqrt(u)
        side = v * np.sqrt(1 - u)
        vt = side * np.cos(angle)
        nx, ny = -x / R, -y / R
        return vn * nx - vt * ny, vn * ny + vt * nx, side * np.sin(angle)

    vx, vy, vz = emit(x, y)
    while t.min() < t2:
        dt = -2 * (x * vx + y * vy) / (vx**2 + vy**2)
        dt = np.maximum(dt, 0)
        z1 += vz * np.minimum(np.maximum(t1 - t, 0), dt)
        z2 += vz * np.minimum(np.maximum(t2 - t, 0), dt)
        x = x + vx * dt
        y = y + vy * dt
        scale = R / np.hypot(x, y)
        x *= scale
        y *= scale
        t += dt
        if dwell > 0:
            t += rng.exponential(dwell * unit, n)
        wx, wy, wz = emit(x, y)
        if diffuse_fraction < 1:
            mirror = rng.random(n) > diffuse_fraction
            vn = (vx * x + vy * y) / R**2
            wx = np.where(mirror, vx - 2 * vn * x, wx)
            wy = np.where(mirror, vy - 2 * vn * y, wy)
            wz = np.where(mirror, vz, wz)
        vx, vy, vz = wx, wy, wz
    growth = (z2**2).mean() - (z1**2).mean()
    return growth / (2 * (t2 - t1)) / vbar_red


# statistical error of each run is between one and two percent
f_test, dwell_test = 0.8, 1.0
D_diffuse = tracer(1.0, 0.0)
D_mirror = tracer(f_test, 0.0)
D_sticky = tracer(1.0, dwell_test)
assert abs(D_diffuse / (1 / 3) - 1) < 0.06
assert abs(D_mirror / ((2 - f_test) / f_test / 3) - 1) < 0.06
assert abs(D_sticky / (1 / (1 + dwell_test) / 3) - 1) < 0.06


# ---------- transmission of a finite pore ----------
def transmission(length, n=200_000):
    r = R * np.sqrt(rng.random(n))
    a = 2 * np.pi * rng.random(n)
    reach = -r * np.cos(a) + np.sqrt(R**2 - (r * np.sin(a))**2)
    u = rng.random(n)
    z = reach * np.sqrt(u / (1 - u))
    passed = 0
    while z.size:
        passed += np.count_nonzero(z >= length)
        z = z[(z > 0) & (z < length)]
        z = z + wall_flights(z.size)[1]
    w = passed / n
    return w, np.sqrt(w * (1 - w) / n)


W, W_err = transmission(film / d)
W_long = 4 * d / (3 * film)
assert abs(W / W_long - 1) < 0.10


# ---------- gas collisions ----------
def free_path(sigma, pressure, mass_ratio):
    cross = np.pi * sigma**2
    return k * T / (pressure * cross * np.sqrt(1 + mass_ratio))


ratio_air = molar_mass / molar_mass_air
for q in (1.0, ratio_air):
    a = rng.standard_normal((400_000, 3))
    b = rng.standard_normal((400_000, 3)) * np.sqrt(q)
    relative = np.linalg.norm(a - b, axis=1).mean() / vbar_red
    assert abs(relative / np.sqrt(1 + q) - 1) < 0.01
path_vapour = free_path(sigma_ww, p_vapour, 1.0)
path_air = free_path(sigma_wa, const.atm, ratio_air)

# ---------- capillary filling of a wetted pore ----------
r_pore = d / 2
rh_fill = np.exp(-2 * gamma * v_liquid / (r_pore * k * T))


def filled_minus_lined(rh):
    molecules = np.pi * r_pore**2 * film / v_liquid
    lining = 2 * np.pi * r_pore * film * gamma
    return -molecules * k * T * np.log(rh) - lining


rh_balance = brentq(filled_minus_lined, 1e-4, 1.0)
assert abs(rh_balance / rh_fill - 1) < 1e-6
assert p_vapour / p_sat < rh_fill

# ---------- remaining sizes ----------
pore_volume = np.pi * r_pore**2 * film
gas_count = p_vapour / (k * T) * pore_volume
E_limit = k * T * np.log(0.1 * t_flight / tau0) / const.e
f_example = 0.9
cm2 = 1e4
assert abs(D * cm2 / 4e-3 - 1) < 0.05

print(f"pore diameter d = {d*1e9:.1f} nm, film L = {film*1e9:.0f} nm")
print(f"temperature = {T:.0f} K, molar mass = {molar_mass:.3f} g/mol")
print(f"molecular mass = {m:.4e} kg")
print(f"mean speed = {vbar:.1f} m/s")
print(f"mean flight time d/vbar = {t_flight*1e12:.2f} ps")
print(f"Knudsen diffusivity = {D*cm2:.3e} cm^2/s")
print(f"same in SI = {D:.3e} m^2/s")
print(f"time scale L^2/D = {film**2/D*1e9:.1f} ns")
print("-- checks of the factor 1/3, D/(d vbar) --")
print(f"ray integral = {ratio_rays:.4f}")
print(f"tracer, diffuse wall = {D_diffuse:.3f}")
print(f"tracer, diffuse fraction {f_test} = {D_mirror:.3f}")
print(f"  formula = {(2-f_test)/f_test/3:.3f}")
print(f"tracer, dwell = {dwell_test} flight time = {D_sticky:.3f}")
print(f"  formula = {1/(1+dwell_test)/3:.3f}")
print(f"mean path / d = {mean_path:.4f}")
print(f"mean flight time * vbar / d = {mean_time:.4f}")
print(f"mean squared axial step / d^2 = {mean_step2:.3f}")
print("-- neglected effects --")
D_size = knudsen(d - size, T)
print(f"molecule size {size*1e9:.2f} nm: D = {D_size*cm2:.2e} cm^2/s")
print(f"  ratio to point molecule = {D_size/D:.2f}")
print(f"attempt time tau0 = {tau0:.0e} s")
for E in (0.10, 0.20, 0.30):
    tau = tau0 * np.exp(E * const.e / (k * T))
    slow = 1 + tau / t_flight
    print(f"E = {E:.2f} eV: dwell = {tau*1e9:.3g} ns, "
          f"slowing = {slow:.3g}, D_eff = {D*cm2/slow:.2e} cm^2/s")
print(f"  adsorbed per pore at {E:.2f} eV = {gas_count*(slow-1):.0f}")
print(f"E for dwell = 10% of flight time = {E_limit:.3f} eV")
print(f"diffuse fraction {f_example}: D ratio = "
      f"{(2-f_example)/f_example:.2f}")
print(f"transmission, simulated = {W:.4f} +- {W_err:.4f}")
print(f"transmission, long-pore formula = {W_long:.4f}")
print(f"  ratio = {W/W_long:.3f} +- {W_err/W_long:.3f}")
print(f"vapour pressure = {p_vapour/torr:.1f} Torr")
print(f"gas molecules per pore = {gas_count:.3f}")
print(f"collision diameters: water-water {sigma_ww*1e9:.2f} nm, "
      f"water-air {sigma_wa*1e9:.2f} nm")
print(f"free path in vapour = {path_vapour*1e9:.0f} nm, "
      f"d/path = {d/path_vapour:.1e}")
print(f"free path in air at {const.atm/torr:.0f} Torr = "
      f"{path_air*1e9:.0f} nm, d/path = {d/path_air:.3f}")
print(f"surface tension = {gamma:.3f} N/m, "
      f"liquid volume = {v_liquid*1e27:.3f} nm^3 per molecule")
print(f"saturation pressure = {p_sat/torr:.0f} Torr, "
      f"vapour at p/p_sat = {p_vapour/p_sat:.2f}")
print(f"wetted pore (lining film thickness neglected) fills at p/p_sat = {rh_fill:.2f}, "
      f"p = {rh_fill*p_sat/torr:.1f} Torr")
print(f"D at {T_bake:.0f} K = {knudsen(d, T_bake)*cm2:.2e} cm^2/s")
print("verified")
```

It prints:

```
pore diameter d = 2.0 nm, film L = 100 nm
temperature = 300 K, molar mass = 18.015 g/mol
molecular mass = 2.9915e-26 kg
mean speed = 593.8 m/s
mean flight time d/vbar = 3.37 ps
Knudsen diffusivity = 3.959e-03 cm^2/s
same in SI = 3.959e-07 m^2/s
time scale L^2/D = 25.3 ns
-- checks of the factor 1/3, D/(d vbar) --
ray integral = 0.3333
tracer, diffuse wall = 0.335
tracer, diffuse fraction 0.8 = 0.496
  formula = 0.500
tracer, dwell = 1.0 flight time = 0.171
  formula = 0.167
mean path / d = 1.0008
mean flight time * vbar / d = 1.0013
mean squared axial step / d^2 = 0.667
-- neglected effects --
molecule size 0.28 nm: D = 3.40e-03 cm^2/s
  ratio to point molecule = 0.86
attempt time tau0 = 1e-13 s
E = 0.10 eV: dwell = 0.00479 ns, slowing = 2.42, D_eff = 1.64e-03 cm^2/s
E = 0.20 eV: dwell = 0.229 ns, slowing = 69, D_eff = 5.74e-05 cm^2/s
E = 0.30 eV: dwell = 11 ns, slowing = 3.25e+03, D_eff = 1.22e-06 cm^2/s
  adsorbed per pore at 0.30 eV = 165
E for dwell = 10% of flight time = 0.031 eV
diffuse fraction 0.9: D ratio = 1.22
transmission, simulated = 0.0255 +- 0.0004
transmission, long-pore formula = 0.0267
  ratio = 0.955 +- 0.013
vapour pressure = 5.0 Torr
gas molecules per pore = 0.051
collision diameters: water-water 0.46 nm, water-air 0.37 nm
free path in vapour = 6609 nm, d/path = 3.0e-04
free path in air at 760 Torr = 75 nm, d/path = 0.027
surface tension = 0.072 N/m, liquid volume = 0.030 nm^3 per molecule
saturation pressure = 27 Torr, vapour at p/p_sat = 0.19
wetted pore (lining film thickness neglected) fills at p/p_sat = 0.35, p = 9.5 Torr
D at 623 K = 5.70e-03 cm^2/s
verified
```
